# Pressure dependence of the monoclinic–tetragonal transition in hafnia: a numerical check

```python
# Result under test: with the volume and entropy differences assumed here, the
# monoclinic-tetragonal coexistence line of hafnia has the slope
#     dT/dP = dV/dS = (-1.3 cubic angstrom)/(1 k_B) = about -94 K/GPa,
# where dV and dS are tetragonal minus monoclinic, per HfO2 formula unit.
# Independent road: each phase has a quasi-harmonic free energy F(V,T);
# G(P,T) = min over V of F + P V is found numerically, and the temperature at
# which the two G cross is differentiated by finite differences.
# Internal units: energy/k_B in K, entropy in k_B, volume in A^3, pressure in GPa.
# Model parameters are round values. The entropy difference of 1 k_B is assumed;
# calorimetry on bulk hafnia gives about 0.5 k_B, which would make the slope
# roughly twice as steep and halve the latent heat.
import numpy as np
from scipy.constants import k as k_B, e as charge
from scipy.optimize import brentq, minimize_scalar

K_PER_GPA_A3 = 1e9 * 1e-30 / k_B     # energy of 1 GPa A^3 divided by k_B
MODES = 9                           # three atoms, three directions
T0 = 2000.0                         # zero-pressure transition temperature
DELTA_V = -1.3
DELTA_S = 1.0


def vib_free_energy(theta, T):
    return MODES * (theta / 2 + T * np.log(-np.expm1(-theta / T)))


def vib_energy(theta, T):
    return MODES * theta * (0.5 + 1 / np.expm1(theta / T))


def vib_entropy(theta, T):
    x = theta / T
    return MODES * (x / np.expm1(x) - np.log(-np.expm1(-x)))


def make_phase(volume, bulk_modulus, gamma, theta):
    # The linear term balances the thermal pressure at T0, so that
    # "volume" is the equilibrium volume at zero pressure and T0.
    return dict(V0=volume, B=bulk_modulus, gamma=gamma, theta=theta,
                linear=gamma * vib_energy(theta, T0) / volume, offset=0.0)


def mode_temperature(phase, V):
    return phase["theta"] * (V / phase["V0"]) ** (-phase["gamma"])


def helmholtz(phase, V, T):
    u = V - phase["V0"]
    elastic = K_PER_GPA_A3 * phase["B"] * u**2 / (2 * phase["V0"])
    return (phase["offset"] + elastic + phase["linear"] * u
            + vib_free_energy(mode_temperature(phase, V), T))


def equilibrium(phase, P, T):
    """Return Gibbs energy, volume and entropy at the minimizing volume."""
    result = minimize_scalar(
        lambda V: helmholtz(phase, V, T) + K_PER_GPA_A3 * P * V,
        bounds=(0.85 * phase["V0"], 1.15 * phase["V0"]),
        method="bounded", options={"xatol": 1e-9})
    V = result.x
    return np.array([result.fun, V, vib_entropy(mode_temperature(phase, V), T)])


theta_m = 500.0
theta_t = brentq(lambda th: vib_entropy(th, T0) - vib_entropy(theta_m, T0)
                 - DELTA_S, 300, 500)
mono = make_phase(35.5, 190.0, 1.0, theta_m)
tetra = make_phase(35.5 + DELTA_V, 210.0, 1.5, theta_t)
tetra["offset"] = (helmholtz(mono, mono["V0"], T0)
                   - helmholtz(tetra, tetra["V0"], T0))


def difference(P, T):
    return equilibrium(tetra, P, T) - equilibrium(mono, P, T)


def transition(P, extra_mono=0.0):
    """Temperature of equal G; extra_mono is an energy added to monoclinic."""
    return brentq(lambda T: difference(P, T)[0] - extra_mono,
                  700, 2600, xtol=1e-9)


# Clapeyron slope from the given data, in SI and then in K/GPa
slope = DELTA_V * 1e-30 / (DELTA_S * k_B) * 1e9

# Derivatives of the minimized Gibbs energy give volume and entropy
dG_dP = (difference(0.05, T0)[0] - difference(-0.05, T0)[0]) / 0.1
dG_dT = (difference(0, T0 + 1)[0] - difference(0, T0 - 1)[0]) / 2
assert abs(dG_dP / K_PER_GPA_A3 - DELTA_V) < 1e-4
assert abs(-dG_dT - DELTA_S) < 1e-4

# Slope of the numerically located coexistence line
slope_numeric = (transition(0.05) - transition(-0.05)) / 0.1
assert abs(slope_numeric - slope) < 0.01
assert abs(slope + 94) < 0.5

# Order of stability: pressure turns monoclinic into tetragonal below T0
assert difference(0, T0 - 50)[0] > 0
assert difference(1, T0 - 50)[0] < 0

# Classical estimate of the mode softening that supplies one k_B
ratio_classical = np.exp(DELTA_S / MODES)
assert abs(theta_m / theta_t / ratio_classical - 1) < 2e-3

# Curvature from compressibility, expansion and heat-capacity differences
hP, hT = 0.5, 20.0
up, down = difference(hP, T0), difference(-hP, T0)
hot, cold = difference(0, T0 + hT), difference(0, T0 - hT)
dV_dP = (up[1] - down[1]) / (2 * hP)
dV_dT = (hot[1] - cold[1]) / (2 * hT)
delta_Cp = T0 * (hot[2] - cold[2]) / (2 * hT)
term_compress = K_PER_GPA_A3 * dV_dP / DELTA_S
term_expand = K_PER_GPA_A3 * 2 * slope * dV_dT / DELTA_S
term_heat = -slope**2 * delta_Cp / T0 / DELTA_S
curvature = term_compress + term_expand + term_heat
curvature_numeric = (transition(hP) - 2 * transition(0)
                     + transition(-hP)) / hP**2
assert abs(curvature - curvature_numeric) < 0.05

# An extra monoclinic energy w shifts the transition by -w/dS
small_energy = 5.0
shift_numeric = transition(0, small_energy) - transition(0)
assert abs(shift_numeric + small_energy / DELTA_S) < 0.01

# Effects outside the hydrostatic bulk law, with rough or trial inputs
P_ortho = 4.0
T_anneal = 800.0
P_anneal = (T_anneal - T0) / slope
half_hysteresis = 20.0
shear_stress = 0.1
mono_angle = 99.0
shear_strain = np.tan(np.radians(mono_angle - 90))
shear_shift = K_PER_GPA_A3 * shear_stress * shear_strain * tetra["V0"] / DELTA_S
surface_contrast = 0.5
grain_nm = 10.0
surface_energy = (6 * surface_contrast * tetra["V0"] * 1e-30
                  / (grain_nm * 1e-9) / k_B)
surface_shift = -surface_energy / DELTA_S
surface_shift_full = transition(0, surface_energy) - transition(0)

print(f"Volume difference, tetragonal - monoclinic: {DELTA_V:.1f} A^3")
print(f"Entropy difference: {DELTA_S:.1f} k_B = {DELTA_S*k_B:.6e} J/K")
print(f"1 GPa A^3 divided by k_B: {K_PER_GPA_A3:.3f} K")
print(f"Clapeyron slope: {slope:.2f} K/GPa")
print(f"Slope of numerical coexistence line: {slope_numeric:.2f} K/GPa")
print(f"Zero-pressure transition (rough input): {T0:.0f} K")
print(f"Latent heat per formula unit, from the assumed entropy difference: {T0*DELTA_S*k_B/charge:.3f} eV")
print(f"Volumes, monoclinic and tetragonal: {mono['V0']:.1f}, {tetra['V0']:.1f} A^3")
print(f"Static bulk moduli, m and t: {mono['B']:.0f}, {tetra['B']:.0f} GPa")
print(f"Grueneisen parameters, m and t: {mono['gamma']:.1f}, {tetra['gamma']:.1f}")
print(f"Mode temperatures, m and t: {theta_m:.1f}, {theta_t:.1f} K")
print(f"Mode ratio m/t, model: {theta_m/theta_t:.4f}")
print(f"Mode ratio m/t, classical estimate: {ratio_classical:.4f}")
print(f"Mode softening in model: {100*(1-theta_t/theta_m):.1f} percent")
for pressure in (1.0, 2.0, P_ortho):
    print(f"Transition at {pressure:.0f} GPa: straight line "
          f"{T0+slope*pressure:.1f} K, full model {transition(pressure):.1f} K")
print(f"d(dV)/dP: {dV_dP:.4f} A^3/GPa")
print(f"d(dV)/dT: {dV_dT:.3e} A^3/K")
print(f"Heat-capacity difference: {delta_Cp:.3f} k_B")
print(f"Curvature, compressibility term: {term_compress:.2f} K/GPa^2")
print(f"Curvature, expansion term: {term_expand:.2f} K/GPa^2")
print(f"Curvature, heat-capacity term: {term_heat:.2f} K/GPa^2")
print(f"Curvature, formula: {curvature:.2f} K/GPa^2")
print(f"Curvature, numerical line: {curvature_numeric:.2f} K/GPa^2")
print(f"Test energy added to monoclinic, over k_B: {small_energy:.1f} K")
print(f"Resulting numerical shift: {shift_numeric:.3f} K")
print(f"Orthorhombic phase intervenes near (rough input): {P_ortho:.0f} GPa")
print(f"Film annealing temperature (rough input): {T_anneal:.0f} K")
print(f"Straight-line pressure for that temperature: {P_anneal:.1f} GPa")
print(f"Hysteresis half-width (trial input): {half_hysteresis:.0f} K")
print(f"Equivalent pressure: {half_hysteresis/abs(slope):.2f} GPa")
print(f"Monoclinic angle (rough input): {mono_angle:.0f} degrees")
print(f"Transformation shear strain: {shear_strain:.3f}")
print(f"Resolved shear stress favouring monoclinic: {shear_stress:.1f} GPa")
print(f"Upward shift from that shear stress: {shear_shift:.1f} K")
print(f"Surface-energy contrast (trial input): {surface_contrast:.1f} J/m^2")
print(f"Grain diameter: {grain_nm:.0f} nm")
print(f"Surface shift, first order: {surface_shift:.0f} K")
print(f"Surface shift, full model: {surface_shift_full:.0f} K")
print("all tests passed")
```

It prints:

```
Volume difference, tetragonal - monoclinic: -1.3 A^3
Entropy difference: 1.0 k_B = 1.380649e-23 J/K
1 GPa A^3 divided by k_B: 72.430 K
Clapeyron slope: -94.16 K/GPa
Slope of numerical coexistence line: -94.16 K/GPa
Zero-pressure transition (rough input): 2000 K
Latent heat per formula unit, from the assumed entropy difference: 0.172 eV
Volumes, monoclinic and tetragonal: 35.5, 34.2 A^3
Static bulk moduli, m and t: 190, 210 GPa
Grueneisen parameters, m and t: 1.0, 1.5
Mode temperatures, m and t: 500.0, 447.2 K
Mode ratio m/t, model: 1.1181
Mode ratio m/t, classical estimate: 1.1175
Mode softening in model: 10.6 percent
Transition at 1 GPa: straight line 1905.8 K, full model 1904.5 K
Transition at 2 GPa: straight line 1811.7 K, full model 1806.0 K
Transition at 4 GPa: straight line 1623.4 K, full model 1598.4 K
d(dV)/dP: 0.0254 A^3/GPa
d(dV)/dT: 2.124e-04 A^3/K
Heat-capacity difference: 0.353 k_B
Curvature, compressibility term: 1.84 K/GPa^2
Curvature, expansion term: -2.90 K/GPa^2
Curvature, heat-capacity term: -1.57 K/GPa^2
Curvature, formula: -2.62 K/GPa^2
Curvature, numerical line: -2.62 K/GPa^2
Test energy added to monoclinic, over k_B: 5.0 K
Resulting numerical shift: -5.002 K
Orthorhombic phase intervenes near (rough input): 4 GPa
Film annealing temperature (rough input): 800 K
Straight-line pressure for that temperature: 12.7 GPa
Hysteresis half-width (trial input): 20 K
Equivalent pressure: 0.21 GPa
Monoclinic angle (rough input): 99 degrees
Transformation shear strain: 0.158
Resolved shear stress favouring monoclinic: 0.1 GPa
Upward shift from that shear stress: 39.2 K
Surface-energy contrast (trial input): 0.5 J/m^2
Grain diameter: 10 nm
Surface shift, first order: -743 K
Surface shift, full model: -802 K
all tests passed
```
